**The statement and the question.** A growing oxide injects self-interstitials into the semiconductor beneath it. With $X$ the oxide thickness and $s_I=C_I/C_I^*$ the interstitial concentration at the interface over its equilibrium value, the result reads

$$s_I-1=A\left(\frac{dX}{dt}\right)^{n},\qquad n=\frac1m,\qquad \langle s_I-1\rangle=\frac{s_I(t)-1}{1-n/2},$$

where $m$ is the order of the interstitial loss at the interface, and the average runs from 0 to $t$ in parabolic growth from a bare surface.

A model wafer is oxidised in steam at 10 atm for 3600 s. One condition is then changed at constant temperature: the pressure, the time, the interface loss, the starting oxide or the loss order. Which way does the oxidation-enhanced diffusion (OED) of a dopant move, and by how much?

**Margin, at "generation balances loss".** Both sides are fluxes. Let $N$ be the density of semiconductor atoms in the oxide and $\theta$ the number of interstitials injected per atom oxidised. If the flux into the crystal is left out of the balance,

$$\theta N\frac{dX}{dt}=k\,(s_I-1)^m\quad\Rightarrow\quad A=\left(\frac{\theta N}{k}\right)^{1/m}.$$

The order belongs to the excess $s_I-1$. A loss $k(s_I^2-1)$ would give $s_I-1=\sqrt{1+g/k}-1$, with $g=\theta N\,dX/dt$. This approaches the power law with $n=1/2$ when $g/k\to\infty$.

**Margin, at "parabolic growth".** Here $X^2=Bt$, so $dX/dt=B/(2X)=\tfrac12\sqrt{B/t}$ and $s_I-1\propto t^{-n/2}$. The rate diverges at $t=0$, yet the average is finite for $n<2$:

$$\frac1t\int_0^t t'^{-n/2}\,dt'=\frac{t^{-n/2}}{1-n/2}.$$

For $m=2$, $n=1/2$ and the average is $4/3$ of the final value.

Pressure enters through $B$. If growth is limited by oxidant diffusion and the dissolved oxidant obeys Henry's law, then $B=bp$.

**Margin, at "time-averaged".** Let the dopant move by interstitials alone, with $s_I$ across its profile equal to the interface value. Let the profile also be buried, and stay so far from the moving interface that no boundary affects it. Then $D=D^*s_I(t)$, where $D^*$ is the diffusivity at $s_I=1$. If $D^*$ is also independent of concentration, the variable $\tau=\int D\,dt$ turns the diffusion equation into $\partial C/\partial\tau=\partial^2C/\partial x^2$. From a given initial profile, the buried profile therefore depends on the history through $\tau$ alone, and the arithmetic time average is the right one. The equivalent time

$$t_{eq}=\int_0^t s_I\,dt'=t\,\bigl(1+\langle s_I-1\rangle\bigr)$$

is the length of an anneal at $s_I=1$ that gives the same buried profile from the same start.

**Margin, the reference case.** The assumed parameters are $b=$ 10 nm² s⁻¹ atm⁻¹, $\theta=$ 0.001, $N=$ 2 × 10²² cm⁻³, $m=2$ and $k=$ 10¹⁰ cm⁻² s⁻¹. They give:

- final thickness: 600 nm
- final growth rate: 0.0833 nm/s
- final excess $s_I-1$: 4.08
- average excess: 5.44
- equivalent time: 2.32 × 10⁴ s

Each change below starts from this case.

**Change 1: pressure raised to 20 atm, same time.**

*Reasoning.* More dissolved oxidant means faster growth and more injection, so OED rises. Two square roots weaken the response: the rate at fixed time goes as $\sqrt p$, and second-order loss takes another root.

*Calculation.* The excess scales as $p^{n/2}$. Doubling $p$ multiplies it by $2^{1/4}=$ 1.19, and the average excess becomes 6.47.

**Change 2: pressure raised to 20 atm, same final thickness.**

*Reasoning.* At a given thickness the rate is proportional to $p$, so the supersaturation rises more than in Change 1. But the run is shorter. The excess grows as a square root while the time falls as $1/p$, so the dopant should spread less.

*Calculation.* The time is $X^2/B=$ 1800 s. The average excess is multiplied by $2^{1/2}$, to 7.70, but its product with time scales as $p^{n-1}$ and is multiplied by $2^{-1/2}=$ 0.707. The equilibrium part of $t_{eq}$ halves. Together they give $t_{eq}=$ 1.57 × 10⁴ s, a factor of 0.675 relative to the reference.

The sign of the answer thus depends on what is held fixed: higher pressure raises $\langle D\rangle$ in both cases, but lowers $\int D\,dt$ at fixed thickness.

**Change 3: time extended to 14400 s, same pressure.**

*Reasoning.* The thicker oxide grows more slowly, so both the final and the average enhancement fall. The accumulated diffusion still rises, because $s_I$ stays positive, but less than in proportion to time.

*Calculation.* Four times the time multiplies the average excess by $4^{-1/4}=$ 0.707, giving 3.85. The time integral of the excess is multiplied by $4^{3/4}=$ 2.83, and the equilibrium part by 4. The equivalent time rises by a factor of 3.01.

**Change 4: interface loss coefficient $k$ doubled.**

*Reasoning.* Growth and injection are unchanged. A more effective sink carries the same flux at a smaller excess, so OED falls. Since the loss is quadratic, the excess need not halve.

*Calculation.* The excess scales as $k^{-n}$. The factor is $2^{-1/2}$, and the average excess becomes 3.85.

**Change 5: a starting oxide of 300 nm, same time and pressure.**

*Reasoning.* The starting oxide removes the fastest stage of growth. The final excess falls because the final oxide is thicker. The average falls by a larger factor, because it also loses the early peak. The ratio $4/3$ must therefore shrink towards 1.

*Calculation.* Now $X^2=X_i^2+Bt$. With $dt=2X\,dX/B$ and $r=X_i/X_f$, where $X_f$ is the final thickness,

$$\frac{\langle s_I-1\rangle}{s_I(t)-1}=\frac{1}{1-n/2}\;\frac{1-r^{2-n}}{1-r^2}.$$

For $n=1/2$ this tends to $4/3$ at $r\to0$ and to 1 at $r\to1$. Here $X_f=$ 671 nm and the ratio is 1.17. The final excess is 3.86 and the average is 4.51, which are 0.946 and 0.829 times their reference values.

**Change 6: loss of first order instead of second, same final excess.**

*Reasoning.* The unit of $A$ changes with $m$: it is that of (time/length)$^{1/m}$. The comparison is made here at the same final excess, with $k$ adjusted to give it. First-order loss follows the growth rate without a root, so the early peak is higher and the average rises.

*Calculation.* With $n=1$ the average is $1/(1-1/2)=2$ times the final value, or 8.16. This is $3/2$ of the reference average. The response to doubled pressure at fixed time also strengthens, from $2^{1/4}$ to $2^{1/2}$. At fixed thickness, the factor $p^{n-1}$ becomes 1: the time integral of the excess no longer depends on pressure, and $t_{eq}$ falls through its equilibrium part alone.